# Gas Permeation Through Laminates: Concentration Jumps and Layer Resistance: a numerical check

```python
"""
Result under test: steady permeation of a dilute, non-dissociating gas through
a laminate. At an interface the chemical potential is continuous, so the
concentration jumps by the ratio of solubilities, and
    J = (p_up - p_down) / sum( L / (D S) ).
L thickness (cm), D diffusivity (cm2/s), S solubility (mg/(cm3 kPa)),
p equivalent gas pressure (kPa), c = S p concentration (mg/cm3),
J flux (mg/(cm2 s)). The rival "naive" rule takes c as continuous and adds L/D.
Independent road: molecules hopping over barriers between sites of given energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gammaln

T = 298.0                                  # K
KB_EV = const.k / const.e                  # eV/K
kT = KB_EV * T                             # eV
TO_DAY = 1e-3 * 1e4 * const.day            # mg/(cm2 s) -> g/(m2 day)

# Round model inputs, in the rough range of water vapour in PET and polyethylene
PET = (12e-4, 4e-9, 3.0)                   # L, D, S
PE = (50e-4, 2e-7, 0.02)
p_up, p_down = 2.0, 0.0


def resistance(layer):
    L, D, S = layer
    return L / (D * S)


def series_flux(layers, p_in, p_out):
    return (p_in - p_out) / sum(resistance(x) for x in layers)


def naive_flux(layers, p_in, p_out):
    c_in, c_out = layers[0][2] * p_in, layers[-1][2] * p_out
    return (c_in - c_out) / sum(x[0] / x[1] for x in layers)


def hop_rates(layers, hop):
    """Rates over barriers; site energies and barrier tops in eV."""
    attempt = 1e13                         # 1/s, cancels from the results
    energy, top = [], []
    for k, (L, D, S) in enumerate(layers):
        n_bonds = int(round(L / hop))
        e_site = -kT * np.log(S)           # zero of energy: S = 1 unit
        e_top = e_site + kT * np.log(attempt * hop**2 / D)
        if k > 0:                          # interface: higher of the two tops
            top.append(max(top[-1], e_top))
        energy += [e_site] * (n_bonds + 1)
        top += [e_top] * n_bonds
    energy, top = np.array(energy), np.array(top)
    right = attempt * np.exp(-(top - energy[:-1]) / kT)
    left = attempt * np.exp(-(top - energy[1:]) / kT)
    return right, left


def hop_steady(layers, p_in, p_out, hop=1e-6):
    """Steady site concentrations and flux of the hopping chain."""
    right, left = hop_rates(layers, hop)
    c = np.zeros(len(right) + 1)
    c[0], c[-1] = layers[0][2] * p_in, layers[-1][2] * p_out
    n = len(c) - 2
    band = np.zeros((3, n))
    band[0, 1:] = left[1:-1]
    band[1] = -(left[:-1] + right[1:])
    band[2, :-1] = right[1:-1]
    rhs = np.zeros(n)
    rhs[0] -= right[0] * c[0]
    rhs[-1] -= left[-1] * c[-1]
    c[1:-1] = solve_banded((1, 1), band, rhs)
    flux = hop * (right[-1] * c[-2] - left[-1] * c[-1])
    return c, flux


# --- equilibrium jump by counting arrangements on two sets of sites
ratio_S = PET[2] / PE[2]
well = kT * np.log(ratio_S)                # extra binding in PET, equal site density
sites, molecules = 20000, 40
n = np.arange(molecules + 1)


def log_choose(m, k):
    return gammaln(m + 1) - gammaln(k + 1) - gammaln(m - k + 1)


logw = log_choose(sites, n) + log_choose(sites, molecules - n) + n * well / kT
w = np.exp(logw - logw.max())
mean_n = (w * n).sum() / w.sum()
ratio_count = mean_n / (molecules - mean_n)
assert abs(ratio_count / ratio_S - 1) < 5e-3   # site exclusion is about 0.2 %

# --- steady flow, PET outside and then reversed
film, flipped = [PET, PE], [PE, PET]
J = series_flux(film, p_up, p_down)
p_int = p_up - J * resistance(PET)
p_int_flip = p_up - J * resistance(PE)
c_hop, J_hop = hop_steady(film, p_up, p_down)
c_flip, J_flip = hop_steady(flipped, p_up, p_down)
i = int(round(PET[0] / 1e-6))              # last site of the first layer
j = int(round(PE[0] / 1e-6))
# tolerances: one extra interface hop of 10 nm in a film of 62 um
assert abs(J_hop / J - 1) < 5e-4 and abs(J_flip / J - 1) < 5e-4
assert abs(c_hop[i] / (PET[2] * p_int) - 1) < 5e-3
assert abs(c_hop[i + 1] / (PE[2] * p_int) - 1) < 5e-3
assert abs(c_flip[j] / (PE[2] * p_int_flip) - 1) < 5e-3
assert abs(c_flip[j + 1] / (PET[2] * p_int_flip) - 1) < 5e-3
# reversed film: c climbs at the interface while c/S falls everywhere
S_sites = np.r_[np.full(j + 1, PE[2]), np.full(i + 1, PET[2])]
assert c_flip[j + 1] > 100 * c_flip[j]
assert np.all(np.diff(c_flip / S_sites) < 0)
# the remaining error is the extra hop: it doubles with the hop length
J_coarse = hop_steady(film, p_up, p_down, hop=2e-6)[1]
error_growth = (1 - J_coarse / J) / (1 - J_hop / J)
assert 1.9 < error_growth < 2.1
# equal pressures: no flow, whereas the naive rule predicts one
J_equal = hop_steady(film, p_up, p_up)[1]
J_equal_naive = naive_flux(film, p_up, p_up)
assert abs(J_equal) < 1e-3 * J < abs(J_equal_naive)
# equal solubilities: adding L/D is then right
same_S = [(PET[0], PET[1], 1.0), (PE[0], PE[1], 1.0)]
J_same = hop_steady(same_S, p_up, p_down)[1]
assert abs(J_same / naive_flux(same_S, p_up, p_down) - 1) < 2e-3
# doubling one layer
thick_PET = [(2 * PET[0],) + PET[1:], PE]
thick_PE = [PET, (2 * PE[0],) + PE[1:]]
for stack in (thick_PET, thick_PE):
    assert abs(hop_steady(stack, p_up, p_down)[1]
               / series_flux(stack, p_up, p_down) - 1) < 5e-4

# --- sizes of neglected effects
R_total = resistance(PET) + resistance(PE)
p_sat, rho_water = 3.2, 1000.0             # kPa (rough), mg/cm3


def curved_c(p, S):
    """Flory-Huggins sorption, low-pressure slope S; a glass can curve the other way."""
    chi = -np.log(S * p_sat / rho_water) - 1

    def gap(ln_phi):
        f = np.exp(ln_phi)
        return ln_phi + 1 - f + chi * (1 - f)**2 - np.log(p / p_sat)
    return rho_water * np.exp(brentq(gap, -60, np.log(0.05)))


def curved_flux(layer, p_a, p_b):          # mobility held constant
    L, D, S = layer
    return D / L * quad(lambda p: curved_c(p, S) / p, p_b, p_a)[0]


p_mid = brentq(lambda p: curved_flux(PET, p_up, p) - curved_flux(PE, p, 0.0),
               0.5, 1.99)
curve_S = curved_c(p_up, PET[2]) / (PET[2] * p_up) - 1
curve_J = curved_flux(PE, p_mid, 0.0) / J - 1
M_water, D_air, gap_air = 18.015, 0.25, 1.0    # g/mol, cm2/s (rough), cm
S_air = M_water * 1e3 / (const.R * T) * 1e-3   # g/m3 per kPa -> mg/cm3 per kPa
R_air = gap_air / (D_air * S_air)
L_glue = 2e-4                              # cm, taken as tight as polyethylene
R_glue = L_glue / (PE[1] * PE[2])
R_hop = 1e-7 / (PE[1] * PE[2])             # one extra hop of 1 nm
T_warm, E_PET, E_PE = 308.0, 0.03, 0.35    # K, eV, eV (rough)
inv = (1 / T - 1 / T_warm) / KB_EV
J_warm = p_up / (resistance(PET) * np.exp(-E_PET * inv)
                 + resistance(PE) * np.exp(-E_PE * inv))
right, left = hop_rates(film, 2e-5)
rate_matrix = (np.diag(-(left[:-1] + right[1:])) + np.diag(left[1:-1], 1)
               + np.diag(right[1:-1], -1))
tau = -1 / np.linalg.eigvals(rate_matrix).real.max()

# --- printed numbers
print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"vapour pressure outside {p_up:.1f} kPa, inside {p_down:.1f} kPa")
LD_total = PET[0] / PET[1] + PE[0] / PE[1]
for name, x in (("PET", PET), ("PE", PE)):
    print(f"{name}: L = {x[0]*1e4:.0f} um, D = {x[1]:.1e} cm2/s, "
          f"S = {x[2]:.2f} mg/(cm3 kPa)")
    print(f"{name}: permeability D S = {x[1]*x[2]:.2e} mg/(cm s kPa)")
    print(f"{name}: L/D = {x[0]/x[1]:.3e} s/cm, share {100*x[0]/x[1]/LD_total:.1f} %")
    print(f"{name}: L/(D S) = {resistance(x):.3e} cm2 s kPa/mg, "
          f"share {100*resistance(x)/R_total:.1f} %")
print(f"sum of L/D = {LD_total:.3e} s/cm")
print(f"sum of L/(D S) = {R_total:.3e} cm2 s kPa/mg")
print(f"solubility ratio PET/PE = {ratio_S:.1f}; from counting {ratio_count:.2f}")
print(f"well depth difference for this ratio = {well:.3f} eV")
print(f"flux, series law = {J:.4e} mg/(cm2 s) = {J*TO_DAY:.3f} g/(m2 day)")
print(f"flux, hopping chain, PET outside = {J_hop*TO_DAY:.4f} g/(m2 day)")
print(f"flux, hopping chain, PE outside = {J_flip*TO_DAY:.4f} g/(m2 day)")
print(f"chain error growth on doubling the hop length = {error_growth:.3f}")
print(f"PET outside: outer face c = {PET[2]*p_up:.3f} mg/cm3")
print(f"PET outside: interface p = {p_int:.4f} kPa")
print(f"PET outside: interface c = {PET[2]*p_int:.3f} (PET), "
      f"{PE[2]*p_int:.5f} (PE) mg/cm3")
print(f"PE outside: outer face c = {PE[2]*p_up:.4f} mg/cm3")
print(f"PE outside: interface p = {p_int_flip:.4f} kPa")
print(f"PE outside: interface c = {PE[2]*p_int_flip:.5f} (PE), "
      f"{PET[2]*p_int_flip:.4f} (PET) mg/cm3")
print(f"naive flux, PET outside = {naive_flux(film, p_up, 0)*TO_DAY:.2f} g/(m2 day)")
print(f"naive flux, PE outside = {naive_flux(flipped, p_up, 0)*TO_DAY:.4f} g/(m2 day)")
print(f"naive flux at 2 kPa on both sides = {J_equal_naive*TO_DAY:.2f} g/(m2 day)")
print(f"chain flux at 2 kPa on both sides, size = {abs(J_equal)*TO_DAY:.1e} g/(m2 day)")
for name, stack in (("PET", thick_PET), ("PE", thick_PE)):
    print(f"{name} doubled: flux = {series_flux(stack, p_up, 0)*TO_DAY:.3f} g/(m2 day), "
          f"naive = {naive_flux(stack, p_up, 0)*TO_DAY:.2f} g/(m2 day)")
print(f"neglected: Flory-Huggins isotherm, constant mobility (p_sat {p_sat} kPa) raises PET c at the outer "
      f"face by {100*curve_S:.1f} %, flux by {100*curve_J:.2f} %")
print(f"air: S = {S_air:.5f} mg/(cm3 kPa), c at {p_up:.0f} kPa = {S_air*p_up:.5f} mg/cm3")
print(f"PET/air concentration ratio = {PET[2]/S_air:.0f}")
print(f"neglected: {gap_air:.0f} cm still air, D = {D_air} cm2/s, L/(D S) = {R_air:.0f} "
      f"cm2 s kPa/mg, adds {100*R_air/R_total:.3f} %")
print(f"neglected: {L_glue*1e4:.0f} um adhesive as tight as PE adds "
      f"{100*R_glue/R_total:.1f} % resistance")
print(f"neglected: one extra 1 nm interface hop adds {100*R_hop/R_total:.4f} %")
print(f"neglected: at {T_warm:.0f} K (activation {E_PET} eV PET, {E_PE} eV PE), same "
      f"pressure, flux = {J_warm*TO_DAY:.2f} g/(m2 day), factor {J_warm/J:.2f}")
print(f"neglected: slowest relaxation time to steady state, coarse chain = {tau:.0f} s")
print("OK")
```

Running it gives:

```
temperature 298 K, kT = 0.02568 eV
vapour pressure outside 2.0 kPa, inside 0.0 kPa
PET: L = 12 um, D = 4.0e-09 cm2/s, S = 3.00 mg/(cm3 kPa)
PET: permeability D S = 1.20e-08 mg/(cm s kPa)
PET: L/D = 3.000e+05 s/cm, share 92.3 %
PET: L/(D S) = 1.000e+05 cm2 s kPa/mg, share 7.4 %
PE: L = 50 um, D = 2.0e-07 cm2/s, S = 0.02 mg/(cm3 kPa)
PE: permeability D S = 4.00e-09 mg/(cm s kPa)
PE: L/D = 2.500e+04 s/cm, share 7.7 %
PE: L/(D S) = 1.250e+06 cm2 s kPa/mg, share 92.6 %
sum of L/D = 3.250e+05 s/cm
sum of L/(D S) = 1.350e+06 cm2 s kPa/mg
solubility ratio PET/PE = 150.0; from counting 149.71
well depth difference for this ratio = 0.129 eV
flux, series law = 1.4815e-06 mg/(cm2 s) = 1.280 g/(m2 day)
flux, hopping chain, PET outside = 1.2798 g/(m2 day)
flux, hopping chain, PE outside = 1.2798 g/(m2 day)
chain error growth on doubling the hop length = 2.000
PET outside: outer face c = 6.000 mg/cm3
PET outside: interface p = 1.8519 kPa
PET outside: interface c = 5.556 (PET), 0.03704 (PE) mg/cm3
PE outside: outer face c = 0.0400 mg/cm3
PE outside: interface p = 0.1481 kPa
PE outside: interface c = 0.00296 (PE), 0.4444 (PET) mg/cm3
naive flux, PET outside = 15.95 g/(m2 day)
naive flux, PE outside = 0.1063 g/(m2 day)
naive flux at 2 kPa on both sides = 15.84 g/(m2 day)
chain flux at 2 kPa on both sides, size = 0.0e+00 g/(m2 day)
PET doubled: flux = 1.192 g/(m2 day), naive = 8.29 g/(m2 day)
PE doubled: flux = 0.665 g/(m2 day), naive = 14.81 g/(m2 day)
neglected: Flory-Huggins isotherm, constant mobility (p_sat 3.2 kPa) raises PET c at the outer face by 5.4 %, flux by 0.40 %
air: S = 0.00727 mg/(cm3 kPa), c at 2 kPa = 0.01454 mg/cm3
PET/air concentration ratio = 413
neglected: 1 cm still air, D = 0.25 cm2/s, L/(D S) = 550 cm2 s kPa/mg, adds 0.041 %
neglected: 2 um adhesive as tight as PE adds 3.7 % resistance
neglected: one extra 1 nm interface hop adds 0.0019 %
neglected: at 308 K (activation 0.03 eV PET, 0.35 eV PE), same pressure, flux = 1.92 g/(m2 day), factor 1.50
neglected: slowest relaxation time to steady state, coarse chain = 142 s
OK
```
